# Unbiased line-edge roughness from a noisy power spectrum: test program

```python
"""
Unbiased roughness of a noisy measured edge from its power spectrum.

Result under test: white measurement noise of variance s^2 adds the constant
dx*s^2 to the mean periodogram.  Subtracting it recovers the edge variance
sigma^2.  A plain high-frequency average overestimates this floor, because the
edge itself has a tail there; a straight-line fit against u = 1/sin^2(theta/2)
removes nearly all of that bias for an edge with exponential covariance, as
long as xi is much longer than dx.

Symbols: sigma = rms edge roughness, xi = correlation length, s = rms noise,
dx = sampling step, N = points per edge, theta = 2*pi*k/N, a = exp(-dx/xi).
Lengths are in nm, power spectra in nm^3 (two-sided convention).
"""
import numpy as np
from scipy.integrate import quad
from scipy.linalg import toeplitz
from scipy.signal import lfilter
from scipy.special import erfc, gamma, gammainc, kv

sigma, xi, s, dx, N, M = 0.8, 20.0, 0.6, 1.0, 2048, 50
L = N * dx
a = np.exp(-dx / xi)
k = np.arange(N // 2 + 1)
theta = 2 * np.pi * k / N
lag = dx * np.arange(N)
plateau = k >= 3 * N // 8          # upper quarter of the frequency range
tail = k >= N // 8                 # range of the straight-line fit
u_tail = 1 / np.sin(theta[tail] / 2) ** 2
intercept_weights = np.linalg.pinv(
    np.column_stack([np.ones(u_tail.size), u_tail]))[0]


def edges_from(gaussians):
    """Stationary edges from rows of independent unit Gaussians."""
    g = gaussians.copy()
    g[:, 0] /= np.sqrt(1 - a * a)
    return lfilter([sigma * np.sqrt(1 - a * a)], [1.0, -a], g, axis=1)


def periodogram(traces):
    centred = traces - traces.mean(axis=1, keepdims=True)
    return dx / N * np.abs(np.fft.rfft(centred, axis=1)) ** 2


def recover(P):
    """Raw variance, two floors and the two variances recovered with them."""
    raw_sum = 2 * P[..., 1:-1].sum(axis=-1) + P[..., -1]
    floor_plain = P[..., plateau].mean(axis=-1)
    floor_fit = P[..., tail] @ intercept_weights
    filled = raw_sum + P[..., 1]   # lowest ordinate replaces the lost mean
    return (raw_sum / L, floor_plain, floor_fit,
            (filled - N * floor_plain) / L, (filled - N * floor_fit) / L)


def mean_spectrum(cov):
    """Mean periodogram from covariances at lags 0..N-1, valid for k > 0."""
    tapered = (1 - np.arange(N) / N) * cov
    return dx * (2 * np.fft.rfft(tapered).real - cov[0])


# Generator: covariance from its impulse responses against the definition.
n_small = 200
response = edges_from(np.eye(n_small))
wanted = toeplitz(sigma**2 * np.exp(-lag[:n_small] / xi))
assert np.allclose(response.T @ response, wanted, atol=1e-11)

# Closed mean spectrum against the quadratic form in the covariance matrix.
cov_edge = sigma**2 * np.exp(-lag / xi)
z = a * np.exp(1j * theta)
closed_edge = dx * sigma**2 * (
    (1 - a*a) / (1 - 2*a*np.cos(theta) + a*a)
    - 2 / N * (z * (1 - a**N) / (1 - z)**2).real)
matrix = toeplitz(cov_edge)
for j in (1, 37, N // 8, N // 2):
    phase = theta[j] * np.arange(N)
    c, d = np.cos(phase), np.sin(phase)
    direct = dx / N * (c @ matrix @ c + d @ matrix @ d)
    assert abs(direct / closed_edge[j] - 1) < 1e-8
del matrix
edge_spec = mean_spectrum(cov_edge)
assert np.allclose(edge_spec[1:], closed_edge[1:], rtol=1e-8)

# High-frequency form: aliased tail and leakage share one shape.
amplitude = 0.5 * np.sinh(dx / xi) + 1 / (2 * N)
tail_error = np.max(np.abs(
    dx * sigma**2 * amplitude * u_tail / edge_spec[tail] - 1))
assert tail_error < 0.01

# Bias of both estimators, by applying them to the exact mean spectrum.
true_floor = dx * s**2
total_spec = edge_spec + true_floor
exact = recover(total_spec)
bias_plain = exact[3] / sigma**2 - 1
bias_fit = exact[4] / sigma**2 - 1
cut = 0.75 * np.pi
bias_formula = -amplitude * 2 / np.tan(cut / 2) / (np.pi - cut)
assert abs(bias_plain / bias_formula - 1) < 0.02
assert abs(bias_fit) < 5e-4

# Statistical error from independent exponential ordinates.
weights_plain, weights_fit = recover(np.eye(N // 2 + 1))[3:]
spread_factor = np.ones(N // 2 + 1)
spread_factor[-1] = 2.0


def single_edge_error(weights, spectrum):
    return np.sqrt(np.sum((spread_factor * weights**2 * spectrum**2)[1:]))


# Monte Carlo: batches of M edges; the first batch is the worked example.
rng = np.random.default_rng(20240)
batches = 160
results, clip_excess = [], []
for b in range(batches):
    edge = edges_from(rng.standard_normal((M, N)))
    unit_noise = rng.standard_normal((M, N))
    P = periodogram(edge + s * unit_noise)
    results.append(np.array(recover(P)))
    P_mean = P.mean(axis=0)
    if b == 0:
        example_edge, example_noise, example_P = edge, unit_noise, P_mean
    removed = np.maximum(recover(P_mean)[2] - P_mean, 0)
    clip_excess.append((2 * removed[1:-1].sum() + removed[-1]) / L)
results = np.concatenate(results, axis=1)
count = results.shape[1]
mc_mean = results.mean(axis=1)
mc_error = results.std(axis=1, ddof=1) / np.sqrt(count)
for i in range(5):
    assert abs(mc_mean[i] - exact[i]) < 4 * mc_error[i]
paired = results[3] - results[4]
paired_error = paired.std(ddof=1) / np.sqrt(count)
assert abs(paired.mean() - (exact[3] - exact[4])) < 4 * paired_error
assert paired.mean() < -10 * paired_error
error_one = single_edge_error(weights_fit, total_spec)
error_one_mc = results[4].std(ddof=1)
assert abs(error_one / error_one_mc - 1) < 0.05

# Clipping bias: mean shortfall of a gamma-distributed average below the floor.
mu = total_spec[1:]
x = M * true_floor / mu
shortfall = true_floor * gammainc(M, x) - mu * gammainc(M + 1, x)
clip_formula = (2 * shortfall[:-1].sum() + shortfall[-1]) / L
clip_mc = np.mean(clip_excess)
assert abs(clip_mc / clip_formula - 1) < 0.05

print("INPUT (round model values)")
print(f"sigma {sigma} nm, xi {xi} nm, noise s {s} nm")
print(f"step {dx} nm, N {N}, length {L:.0f} nm, edges {M}")
print(f"a = exp(-dx/xi): {a:.5f}")
print("MEAN SPECTRUM")
print(f"true noise floor: {true_floor:.4f} nm^3")
for j in (1, N // 8, N // 2):
    print(f"edge part at f={k[j]/L:.5f} /nm: {edge_spec[j]:.4f} nm^3")
print(f"largest error of tail form: {100*tail_error:.2f} %")
print("EXPECTED BIAS OF RECOVERED VARIANCE")
print(f"plain plateau, exact mean: {100*bias_plain:.3f} %")
print(f"plain plateau, formula: {100*bias_formula:.3f} %")
print(f"tail fit, exact mean: {100*bias_fit:.4f} %")
print(f"MONTE CARLO, {count} edges")
for name, i in (("raw", 0), ("plain", 3), ("tail fit", 4)):
    print(f"{name} variance: {mc_mean[i]:.4f} +- {mc_error[i]:.4f} nm^2"
          f" (expected {exact[i]:.4f})")
print(f"true variance: {sigma**2:.4f} nm^2")
print(f"one-edge error: {error_one:.4f} formula,"
      f" {error_one_mc:.4f} sampled nm^2")
print(f"clipping bias: {clip_formula:.5f} formula,"
      f" {clip_mc:.5f} sampled nm^2")
print(f"clipping bias / true variance: {100*clip_mc/sigma**2:.2f} %")

example = recover(example_P)
error_M = error_one / np.sqrt(M)
print(f"WORKED EXAMPLE, {M} edges")
print(f"floor plain {example[1]:.4f}, tail fit {example[2]:.4f} nm^3")
print(f"noise rms from tail fit: {np.sqrt(example[2]/dx):.4f} nm")
print(f"variance raw {example[0]:.4f}, plain {example[3]:.4f},"
      f" fit {example[4]:.4f} nm^2")
print(f"standard error of variance: {error_M:.4f} nm^2")
print(f"standard error of sigma: {error_M/(2*sigma):.4f} nm")
print(f"3 sigma from tail fit: {3*np.sqrt(example[4]):.3f} nm")

print("SAME EDGES, THREE NOISE LEVELS: rms in nm")
for level in (0.5 * s, s, 2 * s):
    r = recover(periodogram(example_edge + level*example_noise).mean(axis=0))
    err = single_edge_error(weights_fit, edge_spec + dx*level**2) / np.sqrt(M)
    assert abs(r[4] - sigma**2) < 4 * err
    print(f"s={level:.1f}: raw {np.sqrt(r[0]):.4f}, plain {np.sqrt(r[3]):.4f},"
          f" fit {np.sqrt(r[4]):.4f} +- {err/(2*sigma):.4f}")

# Neglected effects, each through its own mean spectrum.  For the smoothing
# this is the filtered spectrum of a periodic trace; open ends add a small
# leakage term.
rho = 0.1
cov_noise = np.zeros(N)
cov_noise[:2] = s**2, rho * s**2
correlated = edge_spec + mean_spectrum(cov_noise)
shift = recover(correlated)[3] - exact[3]
shift_formula = 2 * rho * s**2 * np.sin(cut) / (np.pi - cut)
assert abs(shift / shift_formula - 1) < 0.01

smoothed = total_spec * np.cos(theta / 2) ** 4   # weights 1/4, 1/2, 1/4

fwhm = 2.0
beam = fwhm / (2 * np.sqrt(2 * np.log(2)))


def blurred_cov(r):
    return 0.5 * sigma**2 * np.exp(beam**2 / xi**2) * (
        np.exp(-r / xi) * erfc(beam / xi - r / (2 * beam))
        + np.exp(r / xi) * erfc(beam / xi + r / (2 * beam)))


for r in (0.0, 1.0, 5.0):
    width = np.sqrt(2) * beam
    integral = quad(lambda t: sigma**2 * np.exp(-abs(r + t) / xi)
                    * np.exp(-t*t / (2*width**2)) / (width*np.sqrt(2*np.pi)),
                    -12 * width, 12 * width, points=[-r], limit=200)[0]
    assert abs(integral / blurred_cov(r) - 1) < 1e-7
blurred = mean_spectrum(blurred_cov(lag)) + true_floor


def smooth_edge_cov(H):
    cov = np.full(N, sigma**2)
    t = lag[1:] / xi
    cov[1:] *= 2 ** (1 - H) / gamma(H) * t**H * kv(H, t)
    return cov


assert np.allclose(smooth_edge_cov(0.5), cov_edge, atol=1e-12)
exponent = 0.75
smoother = mean_spectrum(smooth_edge_cov(exponent)) + true_floor

print("NEGLECTED EFFECTS: error of sigma, plain / tail fit")
for name, spectrum in (("none", total_spec),
                       (f"noise correlation {rho}", correlated),
                       ("3-point smoothing", smoothed),
                       (f"beam blur {fwhm} nm FWHM", blurred),
                       (f"roughness exponent {exponent}", smoother)):
    r = recover(spectrum)
    print(f"{name}: {100*(np.sqrt(r[3])/sigma-1):+.2f} /"
          f" {100*(np.sqrt(r[4])/sigma-1):+.2f} %")
print(f"true sigma of blurred edge: {np.sqrt(blurred_cov(0.0)):.4f} nm")
print(f"mean-removal loss of variance: "
      f"{100*(1-(exact[0]-s**2*(1-1/N))/sigma**2):.2f} %")
print("verified")
```

Printed output:

```
INPUT (round model values)
sigma 0.8 nm, xi 20.0 nm, noise s 0.6 nm
step 1.0 nm, N 2048, length 2048 nm, edges 50
a = exp(-dx/xi): 0.95123
MEAN SPECTRUM
true noise floor: 0.3600 nm^3
edge part at f=0.00049 /nm: 25.2622 nm^3
edge part at f=0.12500 /nm: 0.1099 nm^3
edge part at f=0.50000 /nm: 0.0162 nm^3
largest error of tail form: 0.43 %
EXPECTED BIAS OF RECOVERED VARIANCE
plain plateau, exact mean: -2.669 %
plain plateau, formula: -2.664 %
tail fit, exact mean: -0.0182 %
MONTE CARLO, 8000 edges
raw variance: 0.9873 +- 0.0010 nm^2 (expected 0.9874)
plain variance: 0.6231 +- 0.0011 nm^2 (expected 0.6229)
tail fit variance: 0.6397 +- 0.0011 nm^2 (expected 0.6399)
true variance: 0.6400 nm^2
one-edge error: 0.0970 formula, 0.0972 sampled nm^2
clipping bias: 0.00750 formula, 0.00756 sampled nm^2
clipping bias / true variance: 1.18 %
WORKED EXAMPLE, 50 edges
floor plain 0.3766, tail fit 0.3587 nm^3
noise rms from tail fit: 0.5989 nm
variance raw 0.9875, plain 0.6217, fit 0.6395 nm^2
standard error of variance: 0.0137 nm^2
standard error of sigma: 0.0086 nm
3 sigma from tail fit: 2.399 nm
SAME EDGES, THREE NOISE LEVELS: rms in nm
s=0.3: raw 0.8481, plain 0.7892, fit 0.8001 +- 0.0082
s=0.6: raw 0.9937, plain 0.7885, fit 0.7997 +- 0.0086
s=1.2: raw 1.4363, plain 0.7875, fit 0.7991 +- 0.0117
NEGLECTED EFFECTS: error of sigma, plain / tail fit
none: -1.34 / -0.01 %
noise correlation 0.1: +3.66 / +5.69 %
3-point smoothing: +8.24 / +12.75 %
beam blur 2.0 nm FWHM: -2.36 / -1.30 %
roughness exponent 0.75: -0.22 / +0.25 %
true sigma of blurred edge: 0.7813 nm
mean-removal loss of variance: 1.93 %
verified
```
